\section*{Surface Free Energy of a Nonstoichiometric Oxide Slab and Its Oxygen Window}

\section*{A gap of eight orders of magnitude}

In a bond-counting model of SnO$_2$(110) at 1000 K, half of the bridging oxygen is gone from the surface at an O$_2$ pressure of $6.0\times10^{-9}$ Torr. The bulk oxide of the same model survives down to $5.2\times10^{-17}$ Torr. Between these pressures a reduced surface sits on a stable oxide. Both pressures mark a loss of oxygen, so their separation by a factor of about $10^8$ needs an explanation. It follows from the dependence of the surface free energy on the oxygen chemical potential and from the limits within which that dependence may be used.

\section*{Setting and theorem}

A slab of the oxide MO$_x$ contains $N_M$ metal atoms and $N_O$ oxygen atoms and has two equal faces, each of area $A$. Its free energy is $G$. The bulk oxide has free energy $g_x$ per formula unit MO$_x$, a lower or higher oxide MO$_y$ has $g_y$ per metal atom, and the metal is the case $y=0$. The chemical potentials $\mu_M$ and $\mu_O$ are per atom. The assumptions are:

\begin{enumerate}
\item Temperature $T$ and area $A$ are held fixed, without strain.
\item The slab is thick enough to have a bulk-like interior, and it is in equilibrium with bulk MO$_x$ and with an oxygen reservoir.
\item The free energies of solids do not depend on gas pressure. For SnO$_2$ the neglected pressure-volume term at 760 Torr is $2.3\times10^{-5}$ eV per formula unit.
\item Each bulk phase has a fixed composition.
\end{enumerate}

The surface free energy $\gamma$ is the excess grand potential per area,
\begin{equation}
2A\gamma = G-\mu_M N_M-\mu_O N_O .
\label{def}
\end{equation}
Oxygen is measured from half the ground-state energy of the free molecule, zero-point motion included: $\Delta\mu=\mu_O-\tfrac12E_{\mathrm{O_2}}$. Correspondingly, $h_y=g_y-\tfrac{y}{2}E_{\mathrm{O_2}}$.

\textbf{Theorem.} Under these assumptions:

(i) For a slab of fixed composition,
\begin{equation}
\gamma=\frac{G-N_Mg_x-(N_O-xN_M)\mu_O}{2A},\qquad
\left(\frac{\partial\gamma}{\partial\mu_O}\right)_T=-\Gamma,\qquad
\Gamma=\frac{N_O-xN_M}{2A}.
\label{main}
\end{equation}

(ii) If the oxygen content fluctuates, the slope is minus the mean excess per area, and $\gamma$ is a concave function of $\mu_O$.

(iii) Bulk MO$_x$ is stable, or coexists with another phase at equality, if and only if
\begin{equation}
\max_{y<x}\frac{h_x-h_y}{x-y}\le\Delta\mu\le
\min\left[\Delta\mu_{\mathrm{gas}}(T,p),\ \min_{z>x}\frac{h_z-h_x}{z-x}\right].
\label{window}
\end{equation}
Here $\Delta\mu_{\mathrm{gas}}(T,p)$ belongs to pure O$_2$ at the highest pressure $p$ considered. The last term is absent if there is no higher oxide MO$_z$.

For an ideal gas at fixed pressure $\Delta\mu_{\mathrm{gas}}$ tends to zero as $T\to0$, so without a higher oxide an upper limit $\Delta\mu=0$ suits low temperature, apart from the condensation of O$_2$, which lowers the limit by a few hundredths of an eV. It is not a general property of the oxide.

\section*{Proof of (i): the line and its slope}

Exchange of whole formula units with the bulk costs nothing at equilibrium, so
\begin{equation}
\mu_M+x\mu_O=g_x .
\label{bulk}
\end{equation}
Inserting $\mu_M=g_x-x\mu_O$ into (\ref{def}) gives
\begin{align}
2A\gamma&=G-N_M(g_x-x\mu_O)-N_O\mu_O\nonumber\\
&=G-N_Mg_x-(N_O-xN_M)\mu_O .
\end{align}
Division by $2A$ gives the first part of (\ref{main}). At fixed $T$ and fixed composition $G$ and $g_x$ are constants, so differentiation gives the slope.

The same slope follows from (\ref{def}) without eliminating $\mu_M$ first. Equation (\ref{bulk}) requires $d\mu_M=-x\,d\mu_O$, hence
\begin{equation}
2A\,d\gamma=-N_Md\mu_M-N_Od\mu_O=-(N_O-xN_M)\,d\mu_O .
\end{equation}
The response of the metal chemical potential turns the total oxygen number into an excess over the bulk ratio. A stoichiometric slab contains much oxygen, yet its line is flat. An oxygen-rich surface becomes cheaper as $\mu_O$ rises, and an oxygen-poor one becomes dearer.

\textbf{Lemma 1 (thickness).} Once the interior is bulk-like, $\gamma$ and $\Gamma$ do not depend on thickness.

\textit{Proof.} One more bulk formula unit changes $G$ by $g_x$, $N_M$ by 1 and $N_O$ by $x$. The excess $N_O-xN_M$ changes by $x-x=0$, and $G-N_Mg_x$ changes by $g_x-g_x=0$.

\textbf{Remark (temperature scans).} If $T$ varies at fixed gas pressure, the slope identity does not suffice. With $S=-\partial G/\partial T$, $s_x=-\partial g_x/\partial T$ and $A$ fixed,
\begin{equation}
2A\frac{d\gamma}{dT}=-(S-N_Ms_x)-(N_O-xN_M)\left(\frac{\partial\mu_O}{\partial T}\right)_p .
\end{equation}
The first bracket is the excess entropy, which a plot against $\mu_O$ at one temperature does not show.

\textbf{Remark (unequal faces).} For a thick slab the excess is a sum over both faces, so (\ref{main}) gives the average of the two surface free energies. One such slab alone cannot separate them.

\section*{Proof of (ii): fluctuating composition}

Let $i$ label surface configurations with free energy $G_i$ and oxygen excess $n_i=N_{O,i}-xN_M$, at fixed $N_M$. Each has the weight $\exp[-(G_i-\mu_ON_{O,i}-\mu_MN_M)/kT]$. Substituting (\ref{bulk}) as before,
\begin{equation}
2A\gamma=-kT\ln Z,\qquad
Z=\sum_i\exp\left[-\frac{G_i-N_Mg_x-n_i\mu_O}{kT}\right].
\label{ens}
\end{equation}
Differentiation of the exponent brings down $n_i/kT$, so
\begin{equation}
2A\frac{\partial\gamma}{\partial\mu_O}
=-\frac{kT}{Z}\sum_i\frac{n_i}{kT}\,e^{-(G_i-N_Mg_x-n_i\mu_O)/kT}
=-\langle n\rangle .
\end{equation}
A second differentiation acts on both the weights and $1/Z$:
\begin{equation}
2A\frac{\partial^2\gamma}{\partial\mu_O^2}
=-\frac{\langle n^2\rangle-\langle n\rangle^2}{kT}\le0 .
\end{equation}
This proves (ii). Oxygen uptake can therefore not decrease when $\mu_O$ rises at fixed $T$.

\section*{Proof of (iii): the bulk window}

With oxygen supplied at $\mu_O$, the relevant free energy per metal atom in phase MO$_y$ is $\phi_y=g_y-y\mu_O$. A mixture with metal fractions $\lambda_y\ge0$, $\sum_y\lambda_y=1$, has $\sum_y\lambda_y\phi_y$. This is a weighted mean and cannot lie below its smallest member. MO$_x$ is therefore stable against all mixtures if and only if $\phi_x\le\phi_y$ for each competing phase:
\begin{align}
g_x-x\mu_O&\le g_y-y\mu_O,\nonumber\\
g_x-g_y&\le(x-y)\mu_O .
\end{align}
For $y<x$ division by the positive number $x-y$ gives a lower bound. For a higher oxide $z>x$ the divisor is negative, the inequality turns round, and $\mu_O\le(g_z-g_x)/(z-x)$. Subtracting $\tfrac12E_{\mathrm{O_2}}$ gives, for the lower bound,
\begin{equation}
\frac{g_x-g_y}{x-y}-\frac{E_{\mathrm{O_2}}}{2}
=\frac{g_x-\frac{x}{2}E_{\mathrm{O_2}}-g_y+\frac{y}{2}E_{\mathrm{O_2}}}{x-y}
=\frac{h_x-h_y}{x-y},
\end{equation}
and likewise for $z$. Finally, if $\mu_O$ exceeded its value in pure O$_2$ at pressure $p$, oxygen would leave as gas. This completes (\ref{window}).

Below the window (\ref{main}) can still be evaluated, but it then describes a metastable surface, because the bulk beneath it tends to decompose.

The bounds are also the one-sided derivatives, with respect to oxygen content, of the lowest free energy of a phase mixture at composition MO$_x$. This was tested for one Sn atom with the phases Sn, SnO, SnO$_2$ and O$_2$, using steps of 0.1 oxygen atom and the energies given below. The left derivative was $-3.00$ eV. It became $-2.60$ eV when SnO was artificially stabilised to $-3.4$ eV, as the maximum in (\ref{window}) requires. The right derivative equalled the gas value supplied, either 0 or $-1.098$ eV.

\section*{From chemical potential to pressure}

\textbf{Lemma 2.} For ideal O$_2$ with mass $m$, moment of inertia $I$ and vibrational quantum $\hbar\omega$,
\begin{equation}
\Delta\mu=-\frac{kT}{2}\ln\left[
\left(\frac{2\pi mkT}{h^2}\right)^{3/2}\frac{kT}{p}\,
\frac{2IkT}{2\hbar^2}\,\frac{3}{1-e^{-\hbar\omega/kT}}\right].
\label{gas}
\end{equation}

\textit{Proof.} For $N$ indistinguishable molecules in volume $V$ the partition function is $(qV)^N/N!$, so the chemical potential per molecule is $-kT\ln(qV/N)$, with $V/N=kT/p$. The factors of $q$ are translation, classical rotation with symmetry number 2, the spin triplet, and vibration counted from the ground state. Half of the molecular value belongs to one atom.

At fixed temperature all factors except $p$ cancel in a difference:
\begin{equation}
\Delta\mu(T,p)=\Delta\mu(T,p_0)+\frac{kT}{2}\ln\frac{p}{p_0}.
\label{press}
\end{equation}
With the rough inputs $m=32$ u, bond length 0.121 nm and $\hbar\omega=0.20$ eV, pure O$_2$ at 1000 K and 760 Torr has $\Delta\mu=-1.098$ eV. Reaching $\Delta\mu=0$ at this temperature would formally require $8.9\times10^{13}$ Torr. The ideal-gas law does not hold there, so this number shows only that $\Delta\mu=0$ is far out of reach at ordinary pressures.

\section*{Example: three terminations of SnO$_2$(110)}

The energy model assigns 2.4 eV to each Sn--O bond on the rutile lattice ($a=0.474$ nm, $c=0.319$ nm, oxygen parameter 0.306). The O$_2$ bond energy is 5.2 eV and the cohesive energy of tin is 3.2 eV. These are rough, rounded values; the model is not a first-principles calculation. Bulk SnO$_2$ has six bonds per formula unit, so relative to free atoms $g_x=-14.40$ eV. Relative to tin and O$_2$,
\begin{equation}
h_{\mathrm{SnO_2}}=-14.40+5.2+3.2=-6.00\ \mathrm{eV}.
\end{equation}

\textbf{Window.} Tin gives the bound $-6.00/2=-3.00$ eV. For SnO, with rough formation energy $-2.90$ eV, it is $-6.00+2.90=-3.10$ eV. The larger value, $-3.00$ eV, is the lower limit. SnO has no stable range here: against SnO$_2$ it needs $\Delta\mu\le-3.10$ eV, but against tin it needs $\Delta\mu\ge-2.90$ eV. The margin is small. A formation energy of SnO below $-3.00$ eV would make SnO set the limit.

\textbf{Lines.} The slabs have six Sn atoms and a cell area of 0.2138 nm$^2$ per face, so $2A=0.4276$ nm$^2$. On free-atom energies $\mu_O=-2.6\ \mathrm{eV}+\Delta\mu$. The stoichiometric slab has 12 O atoms and $G=-81.6$ eV:
\begin{equation}
\gamma_s=\frac{-81.6+6(14.40)}{0.4276}=\frac{4.8}{0.4276}
\approx11.22\ \mathrm{eV/nm^2}=1.80\ \mathrm{J/m^2}.
\end{equation}
Removing the bridging oxygen from both faces leaves 10 O atoms and $G=-72.0$ eV. The excess is $-2$ atoms, and
\begin{equation}
\gamma_r=\frac{-72.0+86.4+2(-2.6+\Delta\mu)}{0.4276}
=\frac{9.2+2\Delta\mu}{0.4276},
\end{equation}
with $\Delta\mu$ in eV and $\gamma_r$ in eV/nm$^2$. Its slope is $+4.68$ nm$^{-2}$, opposite to the excess $\Gamma=-4.68$ nm$^{-2}$. One extra oxygen on the fivefold tin of each face gives 14 O atoms, $G=-86.4$ eV and
\begin{equation}
\gamma_o=\frac{-86.4+86.4-2(-2.6+\Delta\mu)}{0.4276}
=\frac{5.2-2\Delta\mu}{0.4276}.
\end{equation}

These lines were tested without the bulk energy. For each termination, $G-\mu_ON_O$ of slabs with two to five layers was fitted against $N_M$. At $\Delta\mu=-2$ eV the intercept divided by $2A$ agreed with (\ref{main}) within $10^{-8}$ eV/nm$^2$, and its change between $-2$ and $-1$ eV reproduced $-\Gamma$ equally well.

\textbf{Onset.} Setting $\gamma_r=\gamma_s$ gives $9.2+2\Delta\mu=4.8$, hence $\Delta\mu=-2.20$ eV. The same value follows locally: a bridging atom has two bonds, and removing it to O$_2$ costs
\begin{equation}
E_v=2(2.4)-2.6=2.20\ \mathrm{eV}.
\end{equation}
From (\ref{press}) the pressure at 1000 K, where $kT=0.0862$ eV, is
\begin{equation}
p=760\exp\left[\frac{2(-2.20+1.098)}{0.0862}\right]
\approx6\times10^{-9}\ \mathrm{Torr}.
\end{equation}
The same onset lies at $7.5\times10^{-15}$ Torr at 800 K and at $5.9\times10^{-5}$ Torr at 1200 K.

This resolves the opening puzzle. Bulk reduction to tin costs 3.00 eV per oxygen atom on average, surface reduction 2.20 eV. Since O$_2$ holds two atoms, the pressures differ by $\exp[2(0.80)/0.0862]\approx10^8$.

Setting $\gamma_o=\gamma_s$ gives $\Delta\mu=+0.20$ eV. This lies above the gas limit of $-1.098$ eV at 760 Torr, so among these three candidates the oxygen-added surface is never the most stable one in the window. A further candidate, such as a reconstruction, could lower the minimum of $\gamma$ but could not raise it.

\section*{The onset is a crossover}

\textbf{Corollary.} Let each surface cell, of area $a$, have one independent bridging site. Then
\begin{equation}
\gamma=\gamma_s-\frac{kT}{a}\ln\left[1+e^{-(E_v+\Delta\mu)/kT}\right],\qquad
\theta=\frac{1}{1+e^{-(E_v+\Delta\mu)/kT}},
\end{equation}
where $\theta$ is the filled fraction.

\textit{Proof.} Relative to a filled site, an empty one costs $E_v+\Delta\mu$, so each site contributes the bracket as a factor to $Z$. There are $2A/a$ sites. Taking $-kT\ln Z$ and dividing by $2A$ gives $\gamma$, and the weight of the filled state gives $\theta$.

Far above the onset $\gamma\to\gamma_s$. Far below it the exponential dominates, and $\gamma\to\gamma_s+(E_v+\Delta\mu)/a$, the reduced line. At the crossing mixing lowers $\gamma$ by $kT\ln2/a=0.28$ eV/nm$^2$. Filling rises from 10\% to 90\% while $\Delta\mu$ rises by $2kT\ln9$. By (\ref{press}) the pressure then grows by $\exp(4\ln9)=9^4=6561$, from $7.4\times10^{-11}$ to $4.8\times10^{-7}$ Torr. The onset pressure is the midpoint of a broad change.

A repulsion $w$ between adjacent vacancies in a row shifts the midpoint. With $v_j=0,1$ for filled and empty sites of a closed row, the energy is $\sum_j[(E_v+\Delta\mu)v_j+wv_jv_{j+1}]$. Writing $v_j=\tfrac12+s_j$ gives, apart from a constant,
\begin{equation}
\sum_j\left[(E_v+\Delta\mu+w)s_j+ws_js_{j+1}\right].
\end{equation}
If the coefficient of the linear term vanishes, the energy is symmetric under $s_j\to-s_j$ and the row is half filled. By (ii) the filling rises with $\Delta\mu$, strictly so because its variance is positive, so this is the only such point: $\Delta\mu=-E_v-w$. For $w=0.1$ eV the shift is $-0.10$ eV.

Part (ii) was tested with this repulsion by summing all 256 occupations of four bridging sites on each face. At 0.15 eV below the onset, at it, and 0.1 eV above it, the numerical slope of $\gamma$ matched minus the mean excess per area within $10^{-5}$ nm$^{-2}$, and the curvature matched the variance formula within 0.1\%.

\section*{How far the numbers carry over to real SnO$_2$}

The lattice and formation energies are typical of SnO$_2$, and real (110) surfaces do lose bridging oxygen on heating in vacuum. The value 1.80 J/m$^2$ is for an unrelaxed lattice; relaxation lowers it. The onset pressure is much less certain than the energies. An error of 0.3 eV in $E_v$, for instance from relaxation, changes the pressure at 1000 K by a factor of about 1000 in either direction.

Vibrations shift the onset systematically. If a bridging atom adds three modes of 0.05 eV, a rough value, its thermal free energy is $3kT\ln(1-e^{-0.05\,\mathrm{eV}/kT})=-0.21$ eV. This favours the filled surface, moves the onset to $-2.41$ eV and lowers its pressure to $4.4\times10^{-11}$ Torr. The bulk limit against tin hardly moves: with nine oxide modes of 0.05 eV, three tin modes of 0.012 eV and the melting of tin, it becomes $-3.02$ eV. The ratio of the two pressures therefore shrinks from about $10^8$ to about $10^6$: the gap remains, but its size depends on the vibrations. No such correction was made for SnO. With the quanta just given for SnO$_2$ and tin, SnO would become stable in the model at 1000 K and would set the lower limit if its six modes per formula unit lay below about 0.025 eV. This threshold is sensitive to the other two phases: with 0.040 eV for the oxide and 0.009 eV for tin it falls to about 0.020 eV.

The assumption of fixed bulk composition holds well within the model. A neutral bulk vacancy breaks three bonds, and its fraction is $8\times10^{-13}$ at the static onset and $9\times10^{-9}$ at the lower limit. Charged vacancies are not included.

The assumption of equilibrium can fail in vacuum. SnO vapour in equilibrium with the oxide obeys $\mu_{\mathrm{SnO}}=g_{\mathrm{SnO_2}}-\mu_O$. With rough molecular data its pressure at the vibrationally corrected onset is $1.4\times10^{-7}$ Torr, far above that of O$_2$. If every molecule that strikes the surface in equilibrium sticks, detailed balance gives a loss into vacuum of up to 0.014 tin layers per second, or one layer in about 70 s. This rate holds only at the composition of the onset. Each SnO that leaves takes one oxygen atom from a unit that holds two, and the atom left behind can refill a vacancy unless it too departs as O$_2$. At the corrected onset pressure O$_2$ delivers at most $4\times10^{-5}$ oxygen atoms per surface cell and second, whereas up to 0.03 SnO molecules leave. If SnO evaporates near this upper rate into open vacuum, O$_2$ at that pressure cannot maintain equilibrium, and the surface composition is set by evaporation rates. The pressures above describe equilibrium, as in a closed vessel where the SnO vapour is retained. The numerical output lists the remaining values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Lattice a, c: 0.474, 0.319 nm; oxygen parameter 0.306
Sn-O bond, O2 bond, Sn cohesion: 2.4, 5.2, 3.2 eV
Temperature: 1000 K; kT = 0.0862 eV
Area of one surface cell: 0.2138 nm^2
Bonds per SnO2 in bulk: 6
Bulk energy g_ox from free atoms: -14.40 eV per SnO2
Formation energy SnO2, SnO: -6.00, -2.90 eV per formula
reduced: N_Sn=6, N_O=10, G_slab=-72.0 eV
  oxygen excess -4.676 per nm^2
  gamma at low limit, onset, 0: 7.48, 11.22, 21.51 eV/nm^2
stoichiometric: N_Sn=6, N_O=12, G_slab=-81.6 eV
  oxygen excess 0.000 per nm^2
  gamma at low limit, onset, 0: 11.22, 11.22, 11.22 eV/nm^2
oxidised: N_Sn=6, N_O=14, G_slab=-86.4 eV
  oxygen excess 4.676 per nm^2
  gamma at low limit, onset, 0: 26.19, 22.45, 12.16 eV/nm^2
Stoichiometric gamma: 1.80 J/m^2
Limit against Sn: dmu = -3.00 eV
Limit against SnO: dmu = -3.10 eV
Lower bulk limit used: dmu = -3.00 eV
Lower limit if SnO had -3.4 eV: -2.60 eV
Bridging-oxygen removal energy: 2.20 eV
Onset, reduced to stoichiometric: dmu = -2.20 eV
Crossing to oxidised surface: dmu = 0.20 eV
dmu of pure O2 at 760 Torr, 1000 K: -1.098 eV
Formal ideal-gas pressure for dmu=0: 8.9e+13 Torr
O2 pressure at lower bulk limit: 5.2e-17 Torr
O2 pressure at onset, 800 K: 7.5e-15 Torr
O2 pressure at onset, 1000 K: 6.0e-09 Torr
O2 pressure at onset, 1200 K: 5.9e-05 Torr
Pressures for 10% and 90% filling: 7.4e-11, 4.8e-07 Torr
Ratio of these pressures: 6561
Lowering of gamma at crossing by mixing: 0.279 eV/nm^2
Half-filling shift, repulsion 0.1 eV: -0.100 eV
Assumed quanta, oxide and tin: 0.05, 0.012 eV
Thermal-vibration shift of onset: -0.212 eV
Onset with vibrations: -2.412 eV
O2 pressure at that onset: 4.4e-11 Torr
Melting term of tin: -0.069 eV per Sn
Lower limit with vibrations and melting: -3.020 eV
Pressure factor for 0.3 eV energy error: 1056
Bulk vacancy fraction at onset: 8.0e-13
Bulk vacancy fraction at lower limit: 8.6e-09
Pressure-volume term at 760 Torr: 2.3e-05 eV per SnO2
SnO vapour pressure at vibrational onset: 1.4e-07 Torr
Largest SnO loss rate: 1.4e-02 Sn layers per s
\end{verbatim}
